# Electron and Hole Ionization Coefficients from Two Multiplication Readings: test program

```python
# Result under test: for a uniform high-field layer of width W,
#   alpha = (Mn-1)/(Mn-Mp) * ln(Mn/Mp) / W
#   beta  = (Mp-1)/(Mn-Mp) * ln(Mn/Mp) / W
# alpha, beta: electron and hole ionization coefficients.
# Mn: multiplication for pure electron injection at x=0 (electrons go to +x).
# Mp: multiplication for pure hole injection at x=W (holes go to -x).
# Internal lengths are in micrometres, coefficients in 1/micrometre.
import numpy as np
from scipy.integrate import solve_ivp, quad
from scipy.constants import e as q, hbar, m_e, epsilon_0


def invert(mn, mp, width):
    """Coefficients from the two multiplications; log1p keeps Mn near Mp safe."""
    diff = mn - mp
    slope = 1 / mp if diff == 0 else np.log1p(diff / mp) / diff
    return (mn - 1) * slope / width, (mp - 1) * slope / width


def end_hole_currents(alpha_at, beta_at, start, stop, max_step=np.inf):
    """Hole current at the far end for unit electron or unit hole current at start."""
    def rhs(x, s):
        pairs = alpha_at(x) * s[:2] + beta_at(x) * s[2:]
        return np.concatenate([pairs, -pairs])
    sol = solve_ivp(rhs, (start, stop), [1.0, 0.0, 0.0, 1.0],
                    rtol=1e-10, atol=1e-12, max_step=max_step)
    assert sol.success
    return sol.y[2, -1], sol.y[3, -1]


def multiply(alpha_at, beta_at, start, stop, max_step=np.inf):
    """Both multiplications from numerical integration of the current equations."""
    from_n, from_p = end_hole_currents(alpha_at, beta_at, start, stop, max_step)
    return 1 - from_n / from_p, 1 / from_p


def uniform(a, b, width):
    return multiply(lambda x: a, lambda x: b, 0.0, width)


def flight_weights(rate, dead, width, cells):
    """Probability weights of the first ionization point, linear interpolation."""
    h = width / cells
    s = h * np.arange(cells + 1)

    def twice(u):
        v = np.maximum(u - dead, 0)
        return v + np.expm1(-rate * v) / rate

    def once(u):
        return -np.expm1(-rate * np.maximum(u - dead, 0))
    inner = (twice(s + h) - 2 * twice(s) + twice(s - h)) / h
    last = (twice(s - h) - twice(s) + h * once(s)) / h
    weights = np.zeros((cells + 1, cells + 1))
    for i in range(cells):
        weights[i, i:cells] = inner[:cells - i]
        weights[i, cells] = last[cells - i]
    return weights, 1 - once(width - s)


def branching_operator(a, b, dead, width, cells):
    """Mean offspring: an ionizing carrier leaves two of its kind and one other."""
    we, se = flight_weights(a, dead, width, cells)
    wh, sh = flight_weights(b, dead, width, cells)
    wh, sh = wh[::-1, ::-1], sh[::-1]
    return np.block([[2 * we, we], [wh, 2 * wh]]), np.concatenate([se, sh])


def branching_multiply(a, b, dead, width, cells):
    """Multiplications from the mean number of carriers in the branching process."""
    op, survive = branching_operator(a, b, dead, width, cells)
    total = np.linalg.solve(np.eye(len(survive)) - op, survive)
    return (1 + total[0]) / 2, (1 + total[-1]) / 2


# Recovery of known coefficients, including equal and single-carrier cases
for a, b in [(0.8, 0.2), (0.15, 0.98), (0.5, 0.5), (1.2, 0.0), (0.0, 0.9)]:
    found = invert(*uniform(a, b, 1.0), 1.0)
    assert np.allclose(found, (a, b), rtol=1e-6, atol=1e-7)
# Reverse direction: any readings above one give a state below breakdown
for mn, mp in [(1.05, 40), (40, 1.05), (2, 2), (10, 3), (1.3, 3)]:
    a, b = invert(mn, mp, 0.7)
    assert a > 0 and b > 0
    assert np.allclose(uniform(a, b, 0.7), (mn, mp), rtol=1e-5)
    remaining = [end_hole_currents(lambda x: a, lambda x: b, 0, w)[1]
                 for w in np.linspace(0.1, 0.7, 7)]
    assert min(remaining) > 0 and np.all(np.diff(remaining) < 0)

# Worked example: chosen round readings, not a model of a real 4H-SiC layer,
# which may well be past breakdown at this width and field
W, field, Mn, Mp = 1.0, 2.8, 1.3, 3.0       # um, MV/cm, -, -
alpha, beta = invert(Mn, Mp, W)
assert np.allclose(uniform(alpha, beta, W), (Mn, Mp), rtol=1e-7)
mn_branch, mp_branch = branching_multiply(alpha, beta, 0.0, W, 400)
assert np.allclose((mn_branch, mp_branch), (Mn, Mp), rtol=1e-4)

# Breakdown width: critical branching must have spectral radius one
W_break = np.log(alpha / beta) / (alpha - beta)
op, _ = branching_operator(alpha, beta, 0.0, W_break, 200)
radius = np.max(np.abs(np.linalg.eigvals(op)))
assert abs(radius - 1) < 1e-3               # finite grid error
op, _ = branching_operator(alpha, beta, 0.0, W, 200)
radius_layer = np.max(np.abs(np.linalg.eigvals(op)))
assert radius_layer < 1


# Error propagation, checked by central differences
def derivatives(m_own, m_other, width):
    """Derivatives of a carrier's coefficient by its own and the other reading."""
    r, d = np.log(m_own / m_other), m_own - m_other
    own = (-r * (m_other - 1) / d**2 + (m_own - 1) / (m_own * d)) / width
    other = (m_own - 1) * (r / d**2 - 1 / (m_other * d)) / width
    return own, other


a_n, a_p = derivatives(Mn, Mp, W)
b_p, b_n = derivatives(Mp, Mn, W)
step = 1e-5
by_n = (np.array(invert(Mn + step, Mp, W)) - invert(Mn - step, Mp, W)) / (2 * step)
by_p = (np.array(invert(Mn, Mp + step, W)) - invert(Mn, Mp - step, W)) / (2 * step)
assert np.allclose(by_n, (a_n, b_n), rtol=1e-6)
assert np.allclose(by_p, (a_p, b_p), rtol=1e-6)


def bias(mn, mp):
    """Percent change of the inferred coefficients from the example's values."""
    a, b = invert(mn, mp, W)
    return 100 * (a / alpha - 1), 100 * (b / beta - 1)


# Impure injection: full boundary problem against linear mixing
f = 0.05
t_n, t_p = end_hole_currents(lambda x: alpha, lambda x: beta, 0, W)
mixed_total = (1 - f) + (f - t_n * (1 - f)) / t_p
Mn_mixed, Mp_mixed = (1 - f) * Mn + f * Mp, (1 - f) * Mp + f * Mn
assert abs(mixed_total - Mn_mixed) < 1e-7
bias_n_run, bias_p_run = bias(Mn_mixed, Mp), bias(Mn, Mp_mixed)

# Dead space, keeping the mean distance between ionizations fixed
gap = 3.26                                 # eV, rough
threshold = 1.5 * gap                      # eV, rough ballistic threshold
dead = threshold / (field * 100)           # um; 1 MV/cm = 100 V/um


def dead_space_readings(length, cells):
    return branching_multiply(1 / (1 / alpha - length), 1 / (1 / beta - length),
                              length, W, cells)


dead_M = dead_space_readings(dead, 400)
assert np.allclose(dead_M, dead_space_readings(dead, 200), rtol=1e-3)
bias_dead = bias(*dead_M)
bias_dead2 = bias(*dead_space_readings(2 * dead, 400))

# Field slope and contact tails; coefficients vary as exp(-b/field)
b_e, b_h = 30.0, 20.0                      # MV/cm, rough
eps = 9.7 * epsilon_0 / 100                # F/cm, rough relative permittivity
N_layer, N_contact = 2e15, 1e19            # cm^-3, rough
drop = q * N_layer * W * 1e-4 / eps / 1e6  # MV/cm


def local(coefficient, b, profile):
    return lambda x: coefficient * np.exp(b / field - b / max(profile(x), 0.01))


def sloped(x):
    return field + drop * (0.5 - x / W)


a_x, b_x = local(alpha, b_e, sloped), local(beta, b_h, sloped)
slope_M = multiply(a_x, b_x, 0, W)
net = quad(lambda x: a_x(x) - b_x(x), 0, W)[0]
assert abs(np.log(slope_M[0] / slope_M[1]) - net) < 1e-7
bias_slope = bias(*slope_M)
tail = eps * field * 1e6 / (q * N_contact) * 1e4   # um


def tailed(x):
    outside = max(-x, x - W, 0)
    return field * (1 - outside / tail)


bias_tail = bias(*multiply(local(alpha, b_e, tailed), local(beta, b_h, tailed),
                           -tail, W + tail, 0.002))

# Temperature of use: field scale rises by a rough fraction per kelvin
T_use, T_test, per_K = 450, 300, 1e-4
scale = per_K * (T_use - T_test)
hot = [100 * np.expm1(-b * scale / field) for b in (b_e, b_h)]

# Rough tunnelling estimate (triangular barrier) and space charge of the current
mass = 0.2 * m_e                           # rough tunnelling mass
exponent = (4 * np.sqrt(2 * mass) * (gap * q)**1.5
            / (3 * q * hbar * field * 1e8))
J_bound = q * 1e23 * 1e15 * W * 1e-4 * np.exp(-exponent)   # A/cm^2
J_total, speed = 1e-2, 1e7                 # A/cm^2, cm/s (rough)
space_field = J_total * W * 1e-4 / (eps * speed)           # V/cm
assert J_bound < 1e-3 * J_total
assert space_field < 1e-5 * field * 1e6
others = [bias_p_run, bias_dead, bias_dead2, bias_slope, bias_tail, hot]
assert abs(bias_n_run[0]) > max(abs(item[0]) for item in others)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


def pair(label, values):
    print(f"{label}: alpha {values[0]:+.2f} %, beta {values[1]:+.2f} %")


show("Layer width W", W * 1000, "nm")
show("Field", field, "MV/cm")
show("Voltage across layer", field * 100 * W, "V")
show("Electron-injection reading Mn", Mn)
show("Hole-injection reading Mp", Mp)
show("ln(Mn/Mp)", np.log(Mn / Mp), form=".5f")
show("ln(Mn/Mp)/(Mn-Mp)", np.log(Mn / Mp) / (Mn - Mp), form=".5f")
show("alpha", alpha * 1e4, "1/cm", ".1f")
show("beta", beta * 1e4, "1/cm", ".1f")
show("alpha in other unit", alpha, "1/um")
show("beta in other unit", beta, "1/um")
show("beta/alpha", beta / alpha)
show("Branching check Mn", mn_branch, form=".5f")
show("Branching check Mp", mp_branch, form=".5f")
show("Breakdown width at this field", W_break * 1000, "nm", ".0f")
show("Spectral radius at breakdown width", radius, form=".5f")
show("Spectral radius for the layer", radius_layer, form=".5f")
show("One-carrier estimate ln(Mn)/W", np.log(Mn) / W * 1e4, "1/cm", ".1f")
show("One-carrier estimate ln(Mp)/W", np.log(Mp) / W * 1e4, "1/cm", ".1f")
pair("One-carrier estimate error", (100 * (np.log(Mn) / W / alpha - 1),
                                    100 * (np.log(Mp) / W / beta - 1)))
pair("Mn read 1 % high (linear)", (Mn * a_n / alpha, Mn * b_n / beta))
pair("Mp read 1 % high (linear)", (Mp * a_p / alpha, Mp * b_p / beta))
show("Contaminating current fraction", 100 * f, "%")
show("Contaminated Mn", Mn_mixed)
show("Contaminated Mp", Mp_mixed)
pair("Holes in electron run", bias_n_run)
pair("Electrons in hole run", bias_p_run)
show("Rough band gap", gap, "eV")
show("Rough threshold energy", threshold, "eV")
show("Ballistic dead space", dead * 1000, "nm")
pair("Dead-space bias", bias_dead)
pair("Bias with doubled dead space", bias_dead2)
show("Rough electron field scale b", b_e, "MV/cm")
show("Rough hole field scale b", b_h, "MV/cm")
show("Rough relative permittivity", eps * 100 / epsilon_0)
show("Rough residual donor density", N_layer, "cm^-3")
show("Field drop across layer", drop, "MV/cm")
pair("Field-slope bias", bias_slope)
show("Rough contact doping", N_contact, "cm^-3")
show("Field tail in each contact", tail * 1000, "nm")
pair("Contact-tail bias", bias_tail)
show("Test temperature", T_test, "K")
show("Temperature of use", T_use, "K")
show("Rough field-scale rise", per_K, "1/K")
pair("Change at temperature of use", hot)
show("Rough tunnelling mass", mass / m_e, "electron masses")
show("Tunnelling exponent", exponent)
show("Rough tunnelling current estimate", J_bound, "A/cm^2", ".1e")
show("Total current density", J_total, "A/cm^2")
show("Rough drift speed", speed, "cm/s")
show("Space-charge field scale", space_field, "V/cm")
print("all assertions hold")
```

Output:

```
Layer width W: 1000 nm
Field: 2.8 MV/cm
Voltage across layer: 280 V
Electron-injection reading Mn: 1.3
Hole-injection reading Mp: 3
ln(Mn/Mp): -0.83625
ln(Mn/Mp)/(Mn-Mp): 0.49191
alpha: 1475.7 1/cm
beta: 9838.2 1/cm
alpha in other unit: 0.1476 1/um
beta in other unit: 0.9838 1/um
beta/alpha: 6.667
Branching check Mn: 1.30000
Branching check Mp: 3.00000
Breakdown width at this field: 2269 nm
Spectral radius at breakdown width: 1.00001
Spectral radius for the layer: 0.52302
One-carrier estimate ln(Mn)/W: 2623.6 1/cm
One-carrier estimate ln(Mp)/W: 10986.1 1/cm
One-carrier estimate error: alpha +77.79 %, beta +11.67 %
Mn read 1 % high (linear): alpha +3.90 %, beta -0.43 %
Mp read 1 % high (linear): alpha -0.57 %, beta +0.93 %
Contaminating current fraction: 5 %
Contaminated Mn: 1.385
Contaminated Mp: 2.915
Holes in electron run: alpha +24.86 %, beta -2.71 %
Electrons in hole run: alpha +1.65 %, beta -2.67 %
Rough band gap: 3.26 eV
Rough threshold energy: 4.89 eV
Ballistic dead space: 17.46 nm
Dead-space bias: alpha -1.98 %, beta -3.35 %
Bias with doubled dead space: alpha -3.93 %, beta -6.49 %
Rough electron field scale b: 30 MV/cm
Rough hole field scale b: 20 MV/cm
Rough relative permittivity: 9.7
Rough residual donor density: 2e+15 cm^-3
Field drop across layer: 0.03731 MV/cm
Field-slope bias: alpha -0.32 %, beta -0.03 %
Rough contact doping: 1e+19 cm^-3
Field tail in each contact: 15.01 nm
Contact-tail bias: alpha +0.23 %, beta +0.33 %
Test temperature: 300 K
Temperature of use: 450 K
Rough field-scale rise: 0.0001 1/K
Change at temperature of use: alpha -14.85 %, beta -10.16 %
Rough tunnelling mass: 0.2 electron masses
Tunnelling exponent: 64.22
Rough tunnelling current estimate: 2.1e-13 A/cm^2
Total current density: 0.01 A/cm^2
Rough drift speed: 1e+07 cm/s
Space-charge field scale: 0.1164 V/cm
all assertions hold
```
